\section*{Rashba-to-Dresselhaus ratio from current-induced fields on the 110 axes}

\section{Problem}

A thin magnetic film lies on a (001) surface of a zinc-blende crystal. The axes are $x=[100]$, $y=[010]$ and $z$ along the film normal. In atomic units, used in all algebra below, its carriers are electrons with the Hamiltonian
\begin{equation}
H=\frac{k^2}{2m}+\mathbf w(\mathbf k)\cdot\boldsymbol\sigma+J\,\hat{\mathbf M}\cdot\boldsymbol\sigma ,
\label{H}
\end{equation}
\begin{equation}
\mathbf w(\mathbf k)=\alpha\,(k_y,-k_x,0)+\beta\,(k_x,-k_y,0).
\label{w}
\end{equation}
Here $\alpha$ is the Rashba strength, $\beta$ the Dresselhaus strength, both averaged over the film, $\hat{\mathbf M}$ the direction of the magnetization and $J>0$ half the exchange splitting. The Pauli matrices $\boldsymbol\sigma$ describe twice the spin; the word spin below means the expectation value of $\boldsymbol\sigma$.

A current exerts a torque on the magnetization as a magnetic field would. At equal current density this field is three times larger for current along $[110]$ than for current along $[1\bar10]$.

(a) Which values of $r=\alpha/\beta$ are possible? (b) Can the field magnitude for some other current direction decide between them? (c) How does the field direction for current along $[100]$ decide?

For numbers, take rough parameters in the regime of ultrathin iron on GaAs(001) at 300 K: $m$ equal to the free-electron mass, carrier density $n=5\times10^{22}$ cm$^{-3}$, $J=1$ eV, magnetization $M=1700$ kA/m and current density $j=10^7$ A/cm$^2$. The stronger coupling is 0.04 eV\,\AA.

\section{First estimate by scaling}

\textbf{Size of the field.} The current shifts the electrons by a small wavevector $q$. Since $j$ is charge density times velocity, $q\sim mj/n$, which is $1.08\times10^{-5}$ \AA$^{-1}$ here. Each electron then feels an extra spin-orbit energy of order $\alpha q$. Electrons of opposite spin cancel, so a fraction $P$, the polarization, counts. Dividing the energy density by $M$ gives
\begin{equation}
B\sim\frac{P\,n\,\alpha q}{M}.
\end{equation}
In three dimensions the density of each spin grows as the $3/2$ power of its Fermi energy. For a splitting well below the Fermi level $\mu$ this means $P\approx 3J/(2\mu)$. With $\mu\approx4.9$ eV, $P\approx0.31$. The energy $\alpha q$ is $4.3\times10^{-7}$ eV, and the field comes out near 0.6 mT.

\textbf{Ratio of the strengths.} Let $\varepsilon$ be the weaker strength divided by the stronger. If one coupling acted alone, the field would have the same size for every in-plane current direction, because each term of Eq.~(\ref{w}) has a length proportional to $k$ alone. A weak second coupling adds to the first on one 110 axis and subtracts on the other, so the ratio of the fields is about $1+2\varepsilon$. Setting this equal to three gives $\varepsilon\approx1$. The estimate says that the couplings are comparable, but it has left the range $\varepsilon\ll1$ in which it was made. It also cannot say which coupling is the stronger.

\section{Solution}

\subsection{What symmetry fixes}

Consider the part of the field that is linear in the current and independent of $\hat{\mathbf M}$. The surface has two mirror planes, one containing $z$ and $[110]$, the other $z$ and $[1\bar10]$. A current along $[110]$ lies in the first plane and is unchanged by that mirror. A magnetic field is an axial vector: under a mirror its components in the plane change sign and its component normal to the plane does not. The field must therefore point along the normal, $[1\bar10]$. The same argument with the other mirror puts the field for current along $[1\bar10]$ on the $[110]$ axis. Two constants remain, one for each axis, and they can be written as a sum and a difference of a Rashba part and a Dresselhaus part. The model below connects them with $\alpha$ and $\beta$.

\subsection{Shift of the electrons}

With a single relaxation time $\tau$, an electric field $\mathbf E$ displaces the distribution by $\mathbf q=-\mathbf E\tau$, since the electron charge is $-1$. The mean velocity is $\mathbf q/m$, so $\mathbf j=-n\mathbf q/m$ and
\begin{equation}
\mathbf q=-\frac{m}{n}\,\mathbf j .
\label{q}
\end{equation}
The spin-orbit part of the velocity changes this in second order in the couplings and is dropped.

\subsection{Change of the spin density}

The spin part of $H$ is $\mathbf h\cdot\boldsymbol\sigma$ with $\mathbf h=J\hat{\mathbf M}+\mathbf w$. In the lower band the spin points along $-\mathbf h$, in the upper band along $+\mathbf h$. For $|\mathbf w|\ll J$ the unit vector is
\begin{equation}
\frac{\mathbf h}{|\mathbf h|}\approx\hat{\mathbf M}+\frac{\mathbf w_\perp(\mathbf k)}{J},
\end{equation}
where $\perp$ denotes the part normal to $\hat{\mathbf M}$; the parallel part of $\mathbf w$ changes the length of $\mathbf h$ but, to this order, not its direction.

Let $\mathbf s_b(\mathbf k)$ be the spin in band $b$ and $f_b$ its equilibrium occupation. The current changes the spin density by
\begin{align}
\delta\mathbf S&=\sum_b\int\!\frac{d^3k}{(2\pi)^3}\,[f_b(\mathbf k-\mathbf q)-f_b(\mathbf k)]\,\mathbf s_b(\mathbf k)\nonumber\\
&=\sum_b\int\!\frac{d^3k}{(2\pi)^3}\,f_b(\mathbf k)\,[\mathbf s_b(\mathbf k+\mathbf q)-\mathbf s_b(\mathbf k)],
\label{shift}
\end{align}
where the integration variable was shifted in the first term. Because $\mathbf w$ is linear in $\mathbf k$, the bracket is $-\mathbf w_\perp(\mathbf q)/J$ in the lower band and $+\mathbf w_\perp(\mathbf q)/J$ in the upper, for every $\mathbf k$. With $Pn=n_{\rm low}-n_{\rm up}$,
\begin{equation}
\delta\mathbf S_\perp=-\frac{Pn}{J}\,\mathbf w_\perp(\mathbf q).
\label{S}
\end{equation}

\subsection{From spin density to field}

The exchange energy per volume is $J\hat{\mathbf M}\cdot\mathbf S$. A magnetic field would contribute $-M\hat{\mathbf M}\cdot\mathbf B$. Comparison gives $\mathbf B=-J\,\delta\mathbf S/M$, and with Eqs.~(\ref{S}) and (\ref{q})
\begin{equation}
\mathbf B=\frac{Pn}{M}\,\mathbf w_\perp(\mathbf q)=-C\,\mathbf w_\perp(\hat{\mathbf j}),\qquad C=\frac{Pmj}{M}.
\label{B}
\end{equation}
A stronger exchange reduces the tilt of the spins but couples them more strongly to the magnetization; the two factors of $J$ cancel, and $J$ remains only in $P$. A component of $\mathbf B$ along $\hat{\mathbf M}$ would exert no torque and is not part of the measured field.

Now take $\hat{\mathbf M}$ along $z$, so that both in-plane components act (in an iron film this takes an applied field, about $\mu_0M=2.1$ T against shape anisotropy alone):
\begin{equation}
\mathbf B=C\,(-\beta\hat\jmath_x-\alpha\hat\jmath_y,\;\alpha\hat\jmath_x+\beta\hat\jmath_y).
\label{Bxy}
\end{equation}

\subsection{(a) The two strength ratios}

Inserting $\hat{\mathbf j}=(1,1)/\sqrt2$ and $(1,-1)/\sqrt2$ in Eq.~(\ref{Bxy}) gives
\begin{align}
\mathbf B_{[110]}&=C(\alpha+\beta)\,\frac{(-1,1)}{\sqrt2},\label{B1}\\
\mathbf B_{[1\bar10]}&=C(\alpha-\beta)\,\frac{(1,1)}{\sqrt2}.\label{B2}
\end{align}
The condition on the magnitudes is $|r+1|=3|r-1|$. Both sides are non-negative, so squaring loses and adds no solution:
\begin{align}
r^2+2r+1&=9r^2-18r+9,\nonumber\\
2r^2-5r+2&=(2r-1)(r-2)=0 .
\end{align}
Hence $r=2$ or $r=\tfrac12$. For a general ratio $\rho>1$ the same condition reads $r+1=\pm\rho(r-1)$, with solutions
\begin{equation}
r=\frac{\rho+1}{\rho-1}\quad\text{or}\quad r=\frac{\rho-1}{\rho+1}.
\label{r}
\end{equation}
They are inverses of each other because exchanging $\alpha$ and $\beta$ leaves $|\alpha+\beta|$ and $|\alpha-\beta|$ unchanged.

The axes must be labelled. If the larger field belonged to $[1\bar10]$, $r$ would be replaced by $-r$, and the values would be $-2$ and $-\tfrac12$. A ratio of three without labels leaves four values.

\subsection{(b) Magnitudes do not decide}

For current at angle $\theta$ from $[100]$, Eq.~(\ref{Bxy}) gives
\begin{align}
\frac{B^2}{C^2}&=(\beta\cos\theta+\alpha\sin\theta)^2+(\alpha\cos\theta+\beta\sin\theta)^2\nonumber\\
&=\alpha^2+\beta^2+2\alpha\beta\sin2\theta .
\end{align}
This is symmetric in $\alpha$ and $\beta$ for every $\theta$. The magnitude of the full in-plane field therefore does not separate the two candidates, whatever the in-plane current direction.

\subsection{(c) Direction for current along [100]}

With $\hat{\mathbf j}=(1,0)$,
\begin{equation}
\mathbf B_{[100]}=C\,(-\beta,\alpha).
\label{B100}
\end{equation}
The Rashba part is perpendicular to the current and the Dresselhaus part parallel to it. The line of the field makes an angle with the current whose tangent has magnitude $|r|$. For positive strengths the field lies at $116.6^\circ$ from $[100]$ if $r=2$ and at $153.4^\circ$ if $r=\tfrac12$. Reversing both strengths reverses the field but leaves its line and $r$ unchanged. The rule is that a field line closer to the normal of the current than to the current itself means $r=2$; otherwise $r=\tfrac12$.

Part of this angle is already known. The $[100]$ direction is the sum of the two 110 unit vectors divided by $\sqrt2$, and the response is linear, so $\mathbf B_{[100]}$ is the sum of Eqs.~(\ref{B1}) and (\ref{B2}) divided by $\sqrt2$. Its deviation $\delta$ from the $[\bar110]$ line, counted towards $[110]$, obeys
\begin{equation}
\tan\delta=\frac{\alpha-\beta}{\alpha+\beta}=\pm\frac1\rho=\pm\frac13,\qquad \delta=\pm18.4^\circ .
\label{delta}
\end{equation}
The size of $\delta$ follows from the magnitudes and can serve to test the data for consistency. The new information is the side. As $\rho$ grows, the candidates in Eq.~(\ref{r}) approach each other and $\delta$ shrinks, so the side becomes harder to establish but also matters less.

The sense of the fields on the 110 axes carries the same information. By Eqs.~(\ref{B1}) and (\ref{B2}), exchanging $\alpha$ and $\beta$ reverses the $[1\bar10]$ field and leaves the other unchanged. If both fields are turned from their currents by a quarter turn in the same sense, $|\alpha|>|\beta|$; if in opposite senses, $|\beta|>|\alpha|$.

If the magnetization lies in the plane, one orientation shows one component. For current along $[100]$, $\hat{\mathbf M}$ along $[100]$ gives $B_y=C\alpha$ and $\hat{\mathbf M}$ along $[010]$ gives $B_x=-C\beta$. Together they give the field direction. If the magnitude for current along $[110]$ is known at the same current density, one component is enough to decide: $|B_y|/|\mathbf B_{[110]}|=|r|/|r+1|$ is $\tfrac23$ for $r=2$ and $\tfrac13$ for $r=\tfrac12$.

\section{Comparison}

\subsection{Scaling against the solution}

In terms of $\varepsilon$ the field ratio is
\begin{equation}
\frac{1+\varepsilon}{1-\varepsilon}=1+2\varepsilon+2\varepsilon^2+\dots ,
\end{equation}
which equals three at $\varepsilon=\tfrac12$, half the scaling value. At the scaling value $\varepsilon=1$ the ratio diverges, because the couplings cancel on one axis. The estimate was right that the strengths are comparable and wrong by a factor of two in their ratio.

For the field size, the Fermi level that gives the stated density with splitting $2J$ is $\mu=4.898$ eV, found by numerical root finding, and
\begin{equation}
P=\frac{(\mu+J)^{3/2}-(\mu-J)^{3/2}}{(\mu+J)^{3/2}+(\mu-J)^{3/2}}=0.301 .
\end{equation}
With ordinary units restored, $C=Pmj/(e\hbar M)=15.29$ mT per eV\,\AA. The strengths 0.04 and 0.02 eV\,\AA\ then give
\begin{align}
B_{[110]}&=15.29\times0.06=0.92\ \text{mT},\nonumber\\
B_{[1\bar10]}&=15.29\times0.02=0.31\ \text{mT},\nonumber\\
B_{[100]}&=15.29\times\sqrt{0.04^2+0.02^2}=0.68\ \text{mT},
\end{align}
whichever coupling is the stronger. The scaling value of 0.6 mT lies among them. For $r=2$ the components for current along $[100]$ are $(-0.31,\,0.61)$ mT; for $r=\tfrac12$ they are $(-0.61,\,0.31)$ mT.

\subsection{The neglected order in $|\mathbf w|/J$}

Evaluating Eq.~(\ref{shift}) by numerical diagonalization of the spin Hamiltonian and quadrature over the occupied states, without expanding in $\mathbf w$, gives a field ratio of 2.996 instead of 3. The difference can be derived. Let $a=\alpha+\beta$, $b=\alpha-\beta$, and let $k_1,k_2$ be the components of $\mathbf k$ along $[110]$ and $[1\bar10]$, so that $w^2=a^2k_1^2+b^2k_2^2$. For $\hat{\mathbf M}$ along $z$, the transverse spin of the lower band is
\begin{equation}
-\frac{\mathbf w}{\sqrt{J^2+w^2}}\approx-\frac{\mathbf w}{J}\left(1-\frac{w^2}{2J^2}\right).
\end{equation}
Differentiating along $k_1$ reduces the response by the fraction $(3a^2k_1^2+b^2k_2^2)/(2J^2)$; the remaining term, proportional to $k_1k_2$, averages to zero. The average must be weighted by the difference of the two bands. In each band $\langle k_1^2\rangle=\langle k_2^2\rangle=k_F^2/5$, and $nk_F^2$ grows as $k_F^5$ while $n$ grows as $k_F^3$, so for $J\ll\mu$ the weighted value is $\tfrac53\cdot k_F^2/5=k_F^2/3$. The reduction is $(3a^2+b^2)k_F^2/(6J^2)$.

The half splitting also grows, by $w^2/(2J)$. Averaged over the Fermi surface, where $\langle k_1^2\rangle=k_F^2/3$, this raises $n_{\rm low}-n_{\rm up}$ by the fraction $(a^2+b^2)k_F^2/(6J^2)$. The net relative reduction of the $[110]$ field is
\begin{equation}
\frac{a^2k_F^2}{3J^2},
\end{equation}
and $b$ replaces $a$ for $[1\bar10]$. With $k_F^2=2m\mu$, or 1.29 \AA$^{-2}$, the $[110]$ field is reduced by 0.15 per cent, as the quadrature finds at fixed $\mu$ and $\mathbf q$. At fixed $n$ and $\mathbf j$ the reduction is 0.14 per cent and the ratio is still 2.996. The larger field loses more, which is why the ratio falls below three.

\subsection{Real films}

The magnetization is near that of bulk iron, and $\tau=3$ fs gives a resistivity $m/(ne^2\tau)$ of 24 $\mu\Omega$\,cm, plausible for a very thin film. The strengths are chosen numbers. Iron has several bands with $d$ character, so the single parabolic band makes the field size an estimate whose error is not known here. Within the model itself, quantizing $k_z$ between hard walls 0.6 to 2 nm apart lowers $P$ to 0.28--0.29 and the fields by 3 to 8 per cent. The symmetry argument does not use that band: in a real film $r$ is the ratio of the Rashba-like to the Dresselhaus-like field constant, which need not equal a ratio of Hamiltonian parameters.

Current in a conducting cap changes the apparent ratio. A wide cap 2 nm thick above the film, carrying the same current density, produces an Oersted field $\mu_0 jt/2=0.126$ mT. It is perpendicular to the current and, for $\alpha>0$, adds to the Rashba part as if $\alpha$ were larger by $0.126/15.29=0.008$ eV\,\AA. A true ratio of 2 then appears as 2.4, and a true ratio of 0.5 as 0.7. At this current density the side of the $[\bar110]$ line is unchanged in both cases. A cap that conducts better than the film carries more: above 2.4 times the film's current density, that is for a cap resistivity below about 10 $\mu\Omega$\,cm against the film's 24, a true ratio of 0.5 appears larger than one and the side is reversed. The Oersted field has to be subtracted before the side is read or $r$ is quoted.

If the mass is 5 per cent larger for current along $[110]$, then at fixed current density $q$ and the field on that axis rise by 5 per cent relative to the other axis. The measured ratio becomes 3.15, and Eq.~(\ref{r}) gives 1.93 instead of 2.

The spin also lags behind its moving equilibrium direction. It obeys $\dot{\mathbf s}=2\mathbf h\times\mathbf s$. Write the lower-band spin as $-\mathbf h/|\mathbf h|+\mathbf s_1$ with a steady lag $\mathbf s_1$. The force on an electron is $\mathbf q/\tau$, so to leading order $-\mathbf w_\perp(\mathbf q)/(J\tau)=2J\hat{\mathbf M}\times\mathbf s_1$. Taking the cross product with $\hat{\mathbf M}$ gives
\begin{equation}
\mathbf s_1=\frac{\hat{\mathbf M}\times\mathbf w(\mathbf q)}{2J^2\tau}.
\end{equation}
Relative to the tilt $\mathbf w_\perp(\mathbf q)/J$ this is $1/(2J\tau)$, or 0.11. If every collision also returned the spin to equilibrium, this lag would turn the field by $6.3^\circ$ for $\hat{\mathbf M}$ along $z$, less than the $18.4^\circ$ of Eq.~(\ref{delta}). The sense of turning reverses with $\hat{\mathbf M}$, so averaging the fields for $\hat{\mathbf M}$ along $+z$ and $-z$ removes it. Collisions that conserve spin cancel the turn. The total spin then changes only by precession, so in a steady state the sum of $\mathbf h\times\mathbf s$ over all electrons vanishes. To first order in $\mathbf w$ this reads $J\hat{\mathbf M}\times\delta\mathbf S=-Pn\,\hat{\mathbf M}\times\mathbf w(\mathbf q)$, which is Eq.~(\ref{S}) without a lag, provided both bands have the same $\tau$. If they do not, the bands shift by different amounts and the polarization of the current replaces $P$ in Eq.~(\ref{B}). For point-like scalar scatterers $\tau_b\propto1/k_{F,b}$, so $n_b\tau_b\propto k_{F,b}^2$ and this polarization is $J/\mu=0.204$ instead of 0.301; all fields fall to 0.68 of the values above, while $r$ and the field directions stay the same. The value of $6.3^\circ$ therefore applies only if collisions relax the spin as fast as the momentum.
